**Numerical test of the O(3)-equivariant tensor-field convolution**

The program tests the convolution of a radial function $F(r)$, a spherical harmonic of degree $l_2$ and a neighbour feature of degree $l_1$ and parity $p_1$, coupled by Clebsch–Gordan coefficients to an output of degree $l_3$ and parity $p_3=p_1(-1)^{l_2}$. Rotation matrices are obtained by quadrature on the sphere and asserted to be unitary, multiplicative and equal to the exponential of the angular-momentum matrices. Null spaces count the possible couplings: of 54 triples of degrees, the 19 inside the triangle $|l_1-l_2|\le l_3\le l_1+l_2$ have one each and the others none. A second count asserts that the convolution kernels exhaust the linear equivariant pair kernels for $l_1,l_3\le2$. For 38 paths, a random cluster is subjected to an improper operation, a shift and a relabelling, and the largest error relative to the norm of the output is about $2\times10^{-15}$. The program also asserts that the wrong output parity and a direction-dependent radial factor break equivariance. In a three-neighbour example the scalar, axial and polar outputs agree with their Cartesian formulas once the constant phase $i$ is removed from the axial output. With that phase removed, so that both vectors are real, the length of the forbidden sum of the polar ($l_2=2$) and axial vectors changes from 0.156 to 0.218 under reflection.

## Program and output

```python
"""
Result under test: the tensor-field convolution
  out_i = sum_{j != i} F(|r_ij|) C[l3; l2, l1] Y_l2(r_ij/|r_ij|) feature_j
is equivariant under translations, relabelling and O(3). Its paths obey
|l1-l2| <= l3 <= l1+l2 and p3 = p1*(-1)**l2, and they exhaust all linear
equivariant pair kernels.
Symbols: l1, p1 input degree and parity; l2 filter degree; l3, p3 output
degree and parity; r_ij = r_j - r_i; F radial function; C Clebsch-Gordan
coefficients; Y complex spherical harmonics, components m = -l..l.
T(R) is defined by Y(R r) = T(R) Y(r). Lengths are in angstrom.
"""
from functools import lru_cache
from math import factorial, pi, sqrt
import numpy as np
from scipy.linalg import expm
from scipy.spatial.transform import Rotation
from scipy.special import lpmv
from sympy.physics.wigner import clebsch_gordan


def harmonics(l, points):
    points = np.atleast_2d(np.asarray(points, dtype=float))
    unit = points / np.linalg.norm(points, axis=1)[:, None]
    cosine = np.clip(unit[:, 2], -1.0, 1.0)
    phi = np.arctan2(unit[:, 1], unit[:, 0])
    values = np.zeros((2 * l + 1, len(points)), dtype=complex)
    for m in range(l + 1):
        norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - m) / factorial(l + m))
        values[l + m] = norm * lpmv(m, l, cosine) * np.exp(1j * m * phi)
        values[l - m] = (-1) ** m * values[l + m].conj()
    return values


# Product quadrature on the sphere, exact for the degrees used here
nodes_z, weights_z = np.polynomial.legendre.leggauss(12)
angles = 2 * pi * np.arange(24) / 24
grid_z, grid_phi = np.meshgrid(nodes_z, angles, indexing="ij")
grid_s = np.sqrt(1 - grid_z**2)
sphere = np.stack([grid_s * np.cos(grid_phi), grid_s * np.sin(grid_phi),
                   grid_z], axis=-1).reshape(-1, 3)
sphere_weights = np.repeat(weights_z * 2 * pi / 24, 24)


def rotation_rep(l, rotation):
    rotated = harmonics(l, sphere @ rotation.T)
    return (rotated * sphere_weights) @ harmonics(l, sphere).conj().T


def full_rep(l, parity, g):
    det = int(round(np.linalg.det(g)))
    return (parity if det < 0 else 1) * rotation_rep(l, det * g)


@lru_cache(maxsize=None)
def coupling(l2, l1, l3):
    c = np.zeros((2 * l3 + 1, 2 * l2 + 1, 2 * l1 + 1))
    for m2 in range(-l2, l2 + 1):
        for m1 in range(-l1, l1 + 1):
            if abs(m1 + m2) <= l3:
                c[l3 + m1 + m2, l2 + m2, l1 + m1] = float(
                    clebsch_gordan(l2, l1, l3, m2, m1, m1 + m2))
    return c


def angular_momentum(l):
    m = np.arange(-l, l)
    raising = np.diag(np.sqrt(l * (l + 1) - m * (m + 1.0)), -1).astype(complex)
    return [(raising + raising.T) / 2, (raising - raising.T) / 2j,
            np.diag(np.arange(-l, l + 1)).astype(complex)]


decay_length = 2.0


def radial(vector):
    return np.exp(-np.linalg.norm(vector) / decay_length)


def directional_radial(vector):
    return radial(vector) * (1 + 0.3 * vector[0] / np.linalg.norm(vector))


def convolve(positions, features, l1, l2, l3, weight=radial):
    c = coupling(l2, l1, l3)
    out = np.zeros((len(positions), 2 * l3 + 1), dtype=complex)
    for i in range(len(positions)):
        for j in range(len(positions)):
            if i != j:
                d = positions[j] - positions[i]
                out[i] += weight(d) * np.einsum(
                    "abc,b,c->a", c, harmonics(l2, d)[:, 0], features[j])
    return out


def null_dimension(matrix):
    return int(np.sum(np.linalg.svd(matrix, compute_uv=False) < 1e-8))


# Rotation matrices from quadrature: unitary, multiplicative, exponential form
rotvec_a = np.array([0.7, -0.4, 1.1])
rotvec_b = np.array([-0.9, 1.2, 0.3])
rot_a = Rotation.from_rotvec(rotvec_a).as_matrix()
rot_b = Rotation.from_rotvec(rotvec_b).as_matrix()
rep_error = 0.0
for l in range(6):
    t_a, t_b = rotation_rep(l, rot_a), rotation_rep(l, rot_b)
    generator = sum(a * j.conj() for a, j in zip(rotvec_a, angular_momentum(l)))
    rep_error = max(rep_error,
                    np.abs(t_a @ t_a.conj().T - np.eye(2 * l + 1)).max(),
                    np.abs(rotation_rep(l, rot_a @ rot_b) - t_a @ t_b).max(),
                    np.abs(expm(1j * generator) - t_a).max())
    assert np.allclose(harmonics(l, -sphere), (-1) ** l * harmonics(l, sphere),
                       atol=1e-11)
assert rep_error < 1e-10

# Triangle rule: count all intertwiners without using coupling coefficients
triples_tested = 0
triples_allowed = 0
intertwining_error = 0.0
for l1 in range(3):
    for l2 in range(3):
        for l3 in range(6):
            blocks = []
            for rotation in (rot_a, rot_b):
                product = np.kron(rotation_rep(l2, rotation),
                                  rotation_rep(l1, rotation))
                action = np.kron(rotation_rep(l3, rotation), product.conj())
                blocks.append(action - np.eye(len(action)))
            count = null_dimension(np.vstack(blocks))
            inside = abs(l1 - l2) <= l3 <= l1 + l2
            assert count == int(inside), (l1, l2, l3, count)
            triples_tested += 1
            triples_allowed += count
            if inside:
                c = coupling(l2, l1, l3).reshape(2 * l3 + 1, -1)
                assert np.allclose(c @ c.T, np.eye(2 * l3 + 1), atol=1e-12)
                defect = c @ product - rotation_rep(l3, rotation) @ c
                intertwining_error = max(intertwining_error, np.abs(defect).max())
                for j1, j2, j3 in zip(angular_momentum(l1), angular_momentum(l2),
                                      angular_momentum(l3)):
                    total = (np.kron(j2, np.eye(2 * l1 + 1))
                             + np.kron(np.eye(2 * l2 + 1), j1))
                    assert np.allclose(c @ total, j3 @ c, atol=1e-12)
assert intertwining_error < 1e-10

# Completeness: kernels on the z axis allowed by the symmetry of that axis
axis_rotation = Rotation.from_rotvec([0, 0, 1.0]).as_matrix()
mirror = np.diag([-1.0, 1.0, 1.0])
kernel_counts = {}
for l1 in range(3):
    for l3 in range(3):
        for relative_parity in (1, -1):
            constraints = []
            for h in (axis_rotation, mirror):
                action = np.kron(full_rep(l3, relative_parity, h),
                                 full_rep(l1, 1, h).conj())
                constraints.append(action - np.eye(len(action)))
            rotation_only = null_dimension(constraints[0])
            stacked = np.vstack(constraints)
            dimension = null_dimension(stacked)
            kernels = []
            for l2 in range(abs(l1 - l3), l1 + l3 + 1):
                if (-1) ** l2 == relative_parity:
                    y_axis = harmonics(l2, [0, 0, 1])[:, 0]
                    k = np.einsum("abc,b->ac", coupling(l2, l1, l3), y_axis)
                    assert np.abs(stacked @ k.ravel()).max() < 1e-10
                    kernels.append(k.ravel())
            rank = np.linalg.matrix_rank(np.array(kernels), tol=1e-8) if kernels else 0
            smaller = min(l1, l3)
            expected = smaller + int(relative_parity == (-1) ** (l1 + l3))
            assert rotation_only == 2 * smaller + 1
            assert dimension == rank == len(kernels) == expected
            kernel_counts[l1, l3, relative_parity] = dimension

# Whole convolution: improper operation, translation and relabelling together
rng = np.random.default_rng(7)
cloud = rng.normal(size=(5, 3)) * 2.0
order = np.array([3, 0, 4, 1, 2])
shift = np.array([1.3, -0.7, 2.1])
improper = -rot_a
moved_cloud = (cloud @ improper.T + shift)[order]
paths = 0
worst = 0.0
wrong_parity_error = []
directional_error = []
for l1 in range(3):
    for l3 in range(3):
        for l2 in range(abs(l1 - l3), l1 + l3 + 1):
            shape = (5, 2 * l1 + 1)
            features = rng.normal(size=shape) + 1j * rng.normal(size=shape)
            for p1 in (1, -1):
                p3 = p1 * (-1) ** l2
                moved = (features @ full_rep(l1, p1, improper).T)[order]
                t3 = full_rep(l3, p3, improper)
                wrong_t3 = full_rep(l3, -p3, improper)
                before = convolve(cloud, features, l1, l2, l3)
                after = convolve(moved_cloud, moved, l1, l2, l3)
                size = np.linalg.norm(before)
                assert size > 1e-3
                worst = max(worst, np.linalg.norm(
                    after - (before @ t3.T)[order]) / size)
                wrong_parity_error.append(np.linalg.norm(
                    after - (before @ wrong_t3.T)[order]) / size)
                bad_before = convolve(cloud, features, l1, l2, l3,
                                      directional_radial)
                bad_after = convolve(moved_cloud, moved, l1, l2, l3,
                                     directional_radial)
                directional_error.append(np.linalg.norm(
                    bad_after - (bad_before @ t3.T)[order]) / size)
                paths += 1
assert worst < 1e-10
assert min(wrong_parity_error) > 1.0
assert min(directional_error) > 1e-3

# Two harmonics of one direction: an odd degree sum gives zero
direction = np.array([0.3, -0.8, 0.5])
for l1 in range(3):
    for l2 in range(3):
        for l3 in range(abs(l1 - l2), l1 + l2 + 1):
            same = np.einsum("abc,b,c->a", coupling(l2, l1, l3),
                             harmonics(l2, direction)[:, 0],
                             harmonics(l1, direction)[:, 0])
            if (l1 + l2 + l3) % 2:
                assert np.linalg.norm(same) < 1e-12
            else:
                assert np.linalg.norm(same) > 1e-3

# Worked example: the centre is atom 0, and its own vector does not enter
positions = np.array([[0, 0, 0], [2, 0, 0], [0, 2, 1], [1, -1, 2]], dtype=float)
vectors = np.array([[0, 0, 0], [0, 1, 1], [1, 0, 1], [0, -1, 1]], dtype=float)
to_spherical = np.array([[1, -1j, 0], [0, 0, sqrt(2)], [-1, -1j, 0]]) / sqrt(2)


def example_outputs(pos, vec):
    spherical = vec @ to_spherical.T
    scalar = convolve(pos, spherical, 1, 1, 0)[0, 0]
    axial = -1j * to_spherical.conj().T @ convolve(pos, spherical, 1, 1, 1)[0]
    polar0 = to_spherical.conj().T @ convolve(pos, spherical, 1, 0, 1)[0]
    polar2 = to_spherical.conj().T @ convolve(pos, spherical, 1, 2, 1)[0]
    results = [np.atleast_1d(x) for x in (scalar, axial, polar0, polar2)]
    assert max(np.abs(x.imag).max() for x in results) < 1e-12
    return [x.real for x in results]


scalar, axial, polar0, polar2 = example_outputs(positions, vectors)
distance = np.linalg.norm(positions[1:], axis=1)
unit = positions[1:] / distance[:, None]
v = vectors[1:]
f = np.exp(-distance / decay_length)
dots = np.sum(unit * v, axis=1)
crosses = np.cross(unit, v)
dipolar = 3 * unit * dots[:, None] - v
assert np.allclose(scalar, -(f @ dots) / sqrt(4 * pi), atol=1e-12)
assert np.allclose(axial, sqrt(3 / (8 * pi)) * (f @ crosses), atol=1e-12)
assert np.allclose(polar0, (f @ v) / sqrt(4 * pi), atol=1e-12)
assert np.allclose(polar2, -(f @ dipolar) / sqrt(8 * pi), atol=1e-12)

m_scalar, m_axial, m_polar0, m_polar2 = example_outputs(positions @ mirror,
                                                         vectors @ mirror)
assert np.allclose(m_scalar, scalar, atol=1e-12)
assert np.allclose(m_axial, -mirror @ axial, atol=1e-12)
assert np.allclose(m_polar0, mirror @ polar0, atol=1e-12)
assert np.allclose(m_polar2, mirror @ polar2, atol=1e-12)
illegal_before = np.linalg.norm(polar2 + axial)
illegal_after = np.linalg.norm(m_polar2 + m_axial)
assert abs(illegal_before - illegal_after) > 1e-3


def show(values):
    return " ".join(f"{x:.5f}" for x in np.atleast_1d(values))


print(f"Rotation matrices, largest error: {rep_error:.1e}")
print(f"Degree triples tested: {triples_tested}, with an intertwiner: {triples_allowed}")
print(f"Clebsch-Gordan intertwining, largest error: {intertwining_error:.1e}")
print(f"Vector to vector kernels, same parity: {kernel_counts[1, 1, 1]}")
print(f"Vector to vector kernels, opposite parity: {kernel_counts[1, 1, -1]}")
print(f"Degree 2 to 2 kernels, same parity: {kernel_counts[2, 2, 1]}")
print(f"Degree 2 to 2 kernels, opposite parity: {kernel_counts[2, 2, -1]}")
print(f"Convolution paths tested, both input parities: {paths}")
print(f"Convolution, largest relative error: {worst:.1e}")
print(f"Wrong output parity, smallest relative error: {min(wrong_parity_error):.3f}")
print(f"Directional radial factor, smallest rel. error: {min(directional_error):.3f}")
print(f"Decay length (angstrom): {decay_length:.1f}")
for n in range(3):
    print(f"Neighbour {n + 1} position (angstrom): {show(positions[n + 1])}")
    print(f"  polar vector (dimensionless): {show(v[n])}")
    print(f"  distance (angstrom): {distance[n]:.5f}")
    print(f"  radial factor (dimensionless): {f[n]:.5f}")
    print(f"  unit vector dot v (dimensionless): {dots[n]:.5f}")
    print(f"  unit vector cross v (dimensionless): {show(crosses[n])}")
    print(f"  3u(u.v)-v (dimensionless): {show(dipolar[n])}")
print("Outputs at the centre (all dimensionless):")
print(f"  scalar, l2=1: {show(scalar)}")
print(f"  axial vector, l2=1, phase i removed: {show(axial)}")
print(f"  polar vector, l2=0: {show(polar0)}")
print(f"  polar vector, l2=2: {show(polar2)}")
print("Outputs after reflection x -> -x (all dimensionless):")
print(f"  scalar, l2=1: {show(m_scalar)}")
print(f"  axial vector, l2=1, phase i removed: {show(m_axial)}")
print(f"  polar vector, l2=0: {show(m_polar0)}")
print(f"  polar vector, l2=2: {show(m_polar2)}")
print(f"Length of polar(l2=2) + axial, original: {illegal_before:.5f}")
print(f"Length of polar(l2=2) + axial, reflected: {illegal_after:.5f}")
print("checks complete")
```

Running it gives:

```
Rotation matrices, largest error: 2.1e-15
Degree triples tested: 54, with an intertwiner: 19
Clebsch-Gordan intertwining, largest error: 1.2e-15
Vector to vector kernels, same parity: 2
Vector to vector kernels, opposite parity: 1
Degree 2 to 2 kernels, same parity: 3
Degree 2 to 2 kernels, opposite parity: 2
Convolution paths tested, both input parities: 38
Convolution, largest relative error: 1.7e-15
Wrong output parity, smallest relative error: 2.000
Directional radial factor, smallest rel. error: 0.173
Decay length (angstrom): 2.0
Neighbour 1 position (angstrom): 2.00000 0.00000 0.00000
  polar vector (dimensionless): 0.00000 1.00000 1.00000
  distance (angstrom): 2.00000
  radial factor (dimensionless): 0.36788
  unit vector dot v (dimensionless): 0.00000
  unit vector cross v (dimensionless): 0.00000 -1.00000 1.00000
  3u(u.v)-v (dimensionless): 0.00000 -1.00000 -1.00000
Neighbour 2 position (angstrom): 0.00000 2.00000 1.00000
  polar vector (dimensionless): 1.00000 0.00000 1.00000
  distance (angstrom): 2.23607
  radial factor (dimensionless): 0.32692
  unit vector dot v (dimensionless): 0.44721
  unit vector cross v (dimensionless): 0.89443 0.44721 -0.89443
  3u(u.v)-v (dimensionless): -1.00000 1.20000 -0.40000
Neighbour 3 position (angstrom): 1.00000 -1.00000 2.00000
  polar vector (dimensionless): 0.00000 -1.00000 1.00000
  distance (angstrom): 2.44949
  radial factor (dimensionless): 0.29383
  unit vector dot v (dimensionless): 1.22474
  unit vector cross v (dimensionless): 0.40825 -0.40825 -0.40825
  3u(u.v)-v (dimensionless): 1.50000 -0.50000 2.00000
Outputs at the centre (all dimensionless):
  scalar, l2=1: -0.14276
  axial vector, l2=1, phase i removed: 0.14247 -0.11803 -0.01537
  polar vector, l2=0: 0.09222 0.02089 0.27889
  polar vector, l2=2: -0.02271 0.02443 -0.01776
Outputs after reflection x -> -x (all dimensionless):
  scalar, l2=1: -0.14276
  axial vector, l2=1, phase i removed: 0.14247 0.11803 0.01537
  polar vector, l2=0: -0.09222 0.02089 0.27889
  polar vector, l2=2: 0.02271 0.02443 -0.01776
Length of polar(l2=2) + axial, original: 0.15557
Length of polar(l2=2) + axial, reflected: 0.21814
checks complete
```
